Dear colleague,

Two spins are enough to obtain the spontaneous magnetisation of the infinite XY chain, provided you tune the anisotropy $\gamma$ and the field $h$ to the circle $\gamma^2+h^2=1$. I will solve that pair first, then derive the general formula from a Toeplitz determinant and compare the two.

**Conventions**

Take $N$ spins 1/2 on a ring at zero temperature, described by Pauli matrices, with energies in units of the ferromagnetic exchange:

$$H=\sum_j H_{j,j+1},\qquad H_{j,j+1}=-\frac{1+\gamma}{2}\sigma^x_j\sigma^x_{j+1}-\frac{1-\gamma}{2}\sigma^y_j\sigma^y_{j+1}-\frac h2\left(\sigma^z_j+\sigma^z_{j+1}\right).$$

Each bond carries half the field on each of its spins. Unless I say otherwise, $0<\gamma\le1$ and $0\le h<1$; the Ising chain is $\gamma=1$. The parity $\prod_j\sigma^z_j$ commutes with $H$ and reverses $\sigma^x_j$, so $\langle\sigma^x_j\rangle$ vanishes in a state of definite parity. I therefore define the magnetisation $m$ through the ground-state correlation:

$$C(r)=\langle\sigma^x_0\sigma^x_r\rangle,\qquad m^2=\lim_{r\to\infty}\lim_{N\to\infty}C(r).$$

**Two spins**

In the even basis $|{\uparrow\uparrow}\rangle,|{\downarrow\downarrow}\rangle$ and the odd basis $|{\uparrow\downarrow}\rangle,|{\downarrow\uparrow}\rangle$, a single bond splits into

$$H_{\rm even}=\begin{pmatrix}-h&-\gamma\\-\gamma&h\end{pmatrix},\qquad H_{\rm odd}=\begin{pmatrix}0&-1\\-1&0\end{pmatrix}.$$

The lower levels are $-\sqrt{\gamma^2+h^2}$ and $-1$, and they cross on the circle. There every combination of $(1+h)|{\uparrow\uparrow}\rangle+\gamma|{\downarrow\downarrow}\rangle$ and $|{\uparrow\downarrow}\rangle+|{\downarrow\uparrow}\rangle$ is a ground state, with energy $-1$.

Now tilt both spins from $z$ towards $\pm x$, putting each into

$$|{\pm\theta}\rangle=\cos\frac\theta2\,|{\uparrow}\rangle\pm\sin\frac\theta2\,|{\downarrow}\rangle .$$

The odd part of either product is already proportional to the odd ground state. The even part is proportional to the even ground state if $\tan^2(\theta/2)=\gamma/(1+h)$. On the circle this condition reads

$$\lambda\equiv\cos\theta=\frac{h}{1+\gamma}=\sqrt{\frac{1-\gamma}{1+\gamma}}.$$

The pair thus has two factorised ground states, with $\langle\sigma^x\rangle=\pm\sin\theta$ and

$$\sin^2\theta=\frac{2\gamma}{1+\gamma}.\tag{1}$$

**From the pair to the ring**

No state of the ring lies below $-N$, because no bond lies below $-1$. The products $|\theta\rangle^{\otimes N}$ and $|{-\theta}\rangle^{\otimes N}$ reach this bound on every bond, so they are ground states for every $N$. Their sum and difference have even and odd parity. The two products overlap by $\lambda^N$, while $\langle\theta|\sigma^x|{-\theta}\rangle=0$ removes the cross terms from the correlation. For any two distinct sites the parity states therefore give

$$C_\pm=\frac{\sin^2\theta}{1\pm\lambda^N}.\tag{2}$$

Since $\lambda<1$, both tend to $\sin^2\theta$ as $N\to\infty$. Hence $m=\sin\theta$: the tilt of the pair is the magnetisation of the infinite chain.

If you prepare the two parity states, the harmonic mean of $C_+$ and $C_-$ gives you $m^2$ at any $N$. For the pair, $C_+=\gamma$ and $C_-=1$.

Take $\gamma=$ 0.6, so that $h=$ 0.80. Then $\lambda=$ 0.50, the tilt is 60.0 degrees, $m^2=$ 0.7500 and $m=$ 0.8660. Equation (2) gives:

| $N$ | $C_+$ | $C_-$ |
|---|---|---|
| 2 | 0.6000 | 1.0000 |
| 4 | 0.7059 | 0.8000 |
| 8 | 0.7471 | 0.7529 |

**The determinant for general field**

To leave the circle, introduce the Jordan–Wigner operators

$$A_j=\Big(\prod_{l<j}\sigma^z_l\Big)\sigma^x_j,\qquad B_j=\Big(\prod_{l<j}\sigma^z_l\Big)\sigma^y_j .$$

They are Hermitian, square to one and anticommute with one another. The Pauli algebra gives

$$\sigma^x_j\sigma^x_{j+1}=-iB_jA_{j+1},\qquad \sigma^y_j\sigma^y_{j+1}=-iB_{j+1}A_j,\qquad \sigma^z_j=iB_jA_j .$$

The bond that closes the ring fixes the allowed wave numbers $k$, which become continuous as $N\to\infty$. In that limit $H=i\sum_{j,l}B_jM_{jl}A_{l+1}$, where $M_{jl}$ is the coefficient of $z^{j-l}$ in

$$p(z)=\frac{1+\gamma}{2}-hz+\frac{1-\gamma}{2}z^2 .$$

A singular-value decomposition $M=USV^T$ separates $H$ into independent fermion modes. The singular values are $|p(e^{ik})|=\sqrt{(\cos k-h)^2+\gamma^2\sin^2k}$. With every mode in its lower state, $\langle-iB_jA_{l+1}\rangle=(UV^T)_{jl}=g_{j-l}$, where

$$g_n=\frac1{2\pi}\int_0^{2\pi}\phi(e^{ik})\,e^{-ink}\,dk,\qquad \phi=\frac{p}{|p|}.$$

Contractions of two different $A$'s, or of two different $B$'s, vanish. Multiplying the bond operators from $0$ to $r$ produces the string $\sigma^x_0\sigma^x_r=\prod_{j=0}^{r-1}(-iB_jA_{j+1})$. Wick's theorem turns its average into an $r\times r$ Toeplitz determinant:

$$C(r)=\det\,[\,g_{j-l}\,]_{j,l=0}^{r-1}.\tag{3}$$

Factorise $p=\tfrac12(1+\gamma)(1-\lambda_1z)(1-\lambda_2z)$, with

$$\lambda_{1,2}=\frac{h\pm\sqrt{h^2+\gamma^2-1}}{1+\gamma}.$$

These numbers satisfy

$$\lambda_1\lambda_2=\frac{1-\gamma}{1+\gamma},\qquad (1\mp\lambda_1)(1\mp\lambda_2)=\frac{2(1\mp h)}{1+\gamma}.\tag{4}$$

Whether they are real or complex conjugates, (4) places both inside the unit circle in our parameter range. For $|z|=1$ we then have

$$\phi(z)=\left[\frac{(1-\lambda_1z)(1-\lambda_2z)}{(1-\lambda_1/z)(1-\lambda_2/z)}\right]^{1/2}.$$

Its logarithm is single-valued and analytic near $|z|=1$, with Fourier coefficients $c_0=0$ and $c_{\pm n}=\mp(\lambda_1^n+\lambda_2^n)/(2n)$ for $n\ge1$. Under these conditions Szegő's strong limit theorem gives $C(r)\to\exp\sum_{n\ge1}nc_nc_{-n}$. Using $\sum_{n\ge1}x^n/n=-\ln(1-x)$, we obtain

$$m^2=\left[(1-\lambda_1^2)(1-\lambda_2^2)(1-\lambda_1\lambda_2)^2\right]^{1/4},$$

and (4) reduces this to

$$\boxed{m^2=\frac{2\sqrt\gamma\,(1-h^2)^{1/4}}{1+\gamma}}\tag{5}$$

For the Ising chain it follows that $m=(1-h^2)^{1/8}$.

**Comparison with the pair**

On the circle $(1-h^2)^{1/4}=\sqrt\gamma$, so (5) becomes the two-spin result (1). The determinant also reproduces the independence of distance. The two roots merge, $\lambda_1=\lambda_2=\lambda$, leaving $\phi=(1-\lambda z)/(1-\lambda/z)$. Its coefficients are

$$g_1=-\lambda,\qquad g_{-n}=(1-\lambda^2)\lambda^n\quad(n\ge0),\qquad g_n=0\quad(n\ge2).$$

In (3), work from right to left and subtract from each column $\lambda$ times its left neighbour. The matrix becomes lower triangular, with diagonal $1-\lambda^2,1,\dots,1$. Thus $C(r)=1-\lambda^2=\sin^2\theta$ for every $r\ge1$, and the $1\times1$ determinant already equals Szegő's limit.

Here are (3) and (5) at $\gamma=$ 0.6, for fields inside, on and outside the circle:

| $h$ | $C(1)$ | $C(2)$ | $C(4)$ | $m^2$ |
|---|---|---|---|---|
| 0.4 | 0.93325 | 0.92831 | 0.92696 | 0.92695 |
| 0.8 | 0.75000 | 0.75000 | 0.75000 | 0.75000 |
| 0.9 | 0.66416 | 0.64992 | 0.64167 | 0.63925 |

At the two fields off the circle, the nearest-neighbour correlation would make you overestimate $m^2$, and the discrepancy shrinks at each larger distance listed.

**Where the order vanishes**

Formula (5) tends to zero as $h\to1$ or $\gamma\to0$, when roots reach the unit circle. A root $\lambda_j=e^{-ik_j}$ contributes to $\phi$ the factor $e^{i\beta(k-k_j-\pi)}$ for $k_j<k<k_j+2\pi$, a phase jump with $\beta=1/2$. The Fisher–Hartwig theorem applies to such equal jumps at distinct points, multiplied by a factor whose logarithm is analytic and has zero mean. It gives $C(r)\propto r^{-\sum\beta^2}$ at large $r$, with one term for each jump.

- For $h=1$ and $0<\gamma\le1$, we have $\lambda_1=1$ and $\lambda_2<1$. There is one jump, and $C(r)\propto r^{-1/4}$.
- For $\gamma=0$ and $0\le h<1$, we have $\lambda_{1,2}=e^{\pm i\arccos h}$. There are two jumps, and $C(r)\propto r^{-1/2}$.

You can check the first exponent directly at $\gamma=h=1$. There $g_n=2/[\pi(1-2n)]$, and Cauchy's determinant formula yields

$$\frac{C(r+1)}{C(r)}=\frac{\Gamma(r+1)^2}{\Gamma(r+\frac12)\,\Gamma(r+\frac32)}=1-\frac1{4r}+O(r^{-2}),$$

whose product over $r$ decays as $r^{-1/4}$.

The end point $\gamma=0$, $h=1$ of the factorising circle belongs to neither case, because the two jumps coincide. The pair solution covers it: $\theta=0$, the factorised ground state has all spins along $z$, and its correlation $C(r)$ is zero for every $r\ge1$.